# Algebraic Stress Relaxation of a Solder Joint under Norton Creep: a program that tests the result

```python
"""Stress relaxation of a solder joint held at fixed total shear strain.

Result under test: with elastic shear modulus G and Norton creep rate B*tau**n,
    tau(t) = tau0*(1 + (n-1)*t/tc)**(-1/(n-1)),  tc = 1/(G*B*tau0**(n-1)),
for n > 1: an algebraic decay. For n = 1 it is exponential. If linear creep
C*tau is also present, the last part of the decay is exponential again.
Symbols: tau shear stress (MPa), tau0 its starting value, t time (s),
B creep coefficient (MPa**-n/s), C linear coefficient (1/(MPa s)).
Material values are rough round values for a tin-silver-copper joint.
"""
import numpy as np
from scipy.constants import Boltzmann, gas_constant
from scipy.integrate import quad, solve_ivp

G = 15000.0              # MPa
N = 6
TEMPERATURE = 373.0      # K
MELTING = 490.0          # K, rough
TAU0 = 20.0              # MPa
TAU_REF = 10.0           # MPa
RATE_REF = 1e-5          # 1/s at TAU_REF
B = RATE_REF / TAU_REF**N
RATE0 = B * TAU0**N
TC = TAU0 / (G * RATE0)
HOUR = 3600.0


def norton_stress(t, start=TAU0, coefficient=B, n=N, modulus=G):
    """Closed form for pure Norton creep."""
    t = np.asarray(t, dtype=float)
    rate = modulus * coefficient * start**(n - 1)
    if n == 1:
        return start * np.exp(-rate * t)
    return start * (1 + (n - 1) * rate * t)**(-1 / (n - 1))


def hold(rate, times, start=TAU0, modulus=G, stress_of=None):
    """Integrate creep strain; recover stress from the mechanical constraint."""
    if stress_of is None:
        total_strain = start / modulus

        def stress_of(creep):
            return modulus * (total_strain - creep)

    solution = solve_ivp(
        lambda t, y: [rate(stress_of(y[0]), y[0])], (0.0, times[-1]), [0.0],
        method="LSODA", t_eval=times, rtol=1e-10, atol=1e-15)
    assert solution.success
    return np.array([stress_of(creep) for creep in solution.y[0]])


def norton_rate(tau, creep):
    return B * tau**N


# Closed form and tail slope against integration of the constrained creep strain.
slopes = {}
for exponent in (1, 3, 6):
    coefficient = RATE0 / TAU0**exponent
    if exponent == 1:
        times = TC * np.array([0.5, 1.0, 3.0, 6.0])
    else:
        times = TC * np.array([1.0, 10.0, 1e3, 1e4, 1e5])
    numeric = hold(lambda tau, c: coefficient * tau**exponent, times)
    formula = norton_stress(times, coefficient=coefficient, n=exponent)
    assert np.allclose(numeric, formula, rtol=1e-5, atol=0)
    if exponent > 1:
        slope = np.log(numeric[-1] / numeric[-2]) / np.log(times[-1] / times[-2])
        assert abs(slope + 1 / (exponent - 1)) < 1e-3
        slopes[exponent] = slope

# The power-law formula tends to the exponential as the exponent tends to one.
near_one = 1 + 1e-6
near_value = norton_stress(3 * TC, coefficient=RATE0 / TAU0**near_one, n=near_one)
assert abs(near_value / (TAU0 * np.exp(-3)) - 1) < 1e-4

# Exponent below one: finite relaxation time, from the separated equation.
sub = 0.5
sub_coefficient = RATE0 / TAU0**sub
finite_time = quad(lambda tau: 1 / (G * sub_coefficient * tau**sub), 0, TAU0)[0]
assert abs(finite_time / (TC / (1 - sub)) - 1) < 1e-6

# Times to successive halves, by quadrature and by formula.
halving_times = []
for step in range(3):
    upper, lower = TAU0 / 2**step, TAU0 / 2**(step + 1)
    halving_times.append(quad(lambda tau: 1 / (G * B * tau**N), lower, upper)[0])
    fraction = lower / TAU0
    predicted = TC * (fraction**(1 - N) - 1) / (N - 1)
    assert abs(sum(halving_times) / predicted - 1) < 1e-7
for earlier, later in zip(halving_times, halving_times[1:]):
    assert abs(later / earlier / 2**(N - 1) - 1) < 1e-7

# Loss of memory and the upper bound set by the tail.
starts = (10.0, 20.0, 40.0)
memory = [hold(norton_rate, [1.0, HOUR], start=s) for s in starts]
early_values = np.array([m[0] for m in memory])
late_values = np.array([m[1] for m in memory])
tail_hour = ((N - 1) * G * B * HOUR)**(-1 / (N - 1))
assert np.ptp(early_values) / early_values.mean() > 0.2
assert np.ptp(late_values) / late_values.mean() < 0.002
assert np.all(late_values < tail_hour)
assert abs(late_values[1] / tail_hour - 1) < 1e-3
base = late_values[1]

# Linear diffusional creep: scaling estimate with a geometrical factor.
GEOMETRY = 100.0
ATOM_VOLUME = 2.7e-29      # m^3
BOUNDARY_DIFFUSION = 1e-19 # m^3/s, boundary width times diffusivity, rough
GRAIN = 500e-6             # m
C = (GEOMETRY * ATOM_VOLUME * BOUNDARY_DIFFUSION
     / (Boltzmann * TEMPERATURE * GRAIN**3)) * 1e6
linear_time = 1 / (G * C)
cross_stress = (C / B)**(1 / (N - 1))
cross_time = linear_time / (N - 1)


def mixed_stress(t):
    growth = (N - 1) * G * C * np.asarray(t, dtype=float)
    u = TAU0**(1 - N) * np.exp(growth) + B / C * np.expm1(growth)
    return u**(-1 / (N - 1))


mixed_times = np.array([HOUR, 10 * HOUR, 100 * HOUR, 4 * linear_time, 5 * linear_time])
mixed_times.sort()
mixed = hold(lambda tau, c: B * tau**N + C * tau, mixed_times)
assert np.allclose(mixed, mixed_stress(mixed_times), rtol=1e-4, atol=0)
final_rate = -np.log(mixed[-1] / mixed[-2]) / (mixed_times[-1] - mixed_times[-2])
assert abs(final_rate * linear_time - 1) < 1e-3
tail_amplitude = (TAU0**(1 - N) + cross_stress**(1 - N))**(-1 / (N - 1))
assert abs(mixed[-1] * np.exp(mixed_times[-1] / linear_time) / tail_amplitude - 1) < 1e-3

# Power-law breakdown: hyperbolic-sine law with the same low-stress limit.
ALPHA = 0.04               # 1/MPa


def sinh_rate(tau, creep):
    return B * (np.sinh(ALPHA * tau) / ALPHA)**N


breakdown_factor = sinh_rate(TAU0, 0.0) / RATE0
breakdown = hold(sinh_rate, [HOUR])[0]
assert breakdown < base

# Primary creep: extra rate which fades with accumulated creep strain.
PRIMARY_EXTRA = 3.0
PRIMARY_STRAIN = 0.01
primary = hold(lambda tau, c: B * tau**N * (1 + PRIMARY_EXTRA
               * np.exp(-c / PRIMARY_STRAIN)), [HOUR])[0]
assert norton_stress(HOUR, coefficient=B * (1 + PRIMARY_EXTRA)) < primary < base

# Finite loading time: apply the same total strain at a constant rate, then hold.
RAMP_TIME = 300.0
ramp_rate = TAU0 / G / RAMP_TIME
ramp = solve_ivp(lambda t, y: [B * (G * (ramp_rate * t - y[0]))**N],
                 (0, RAMP_TIME), [0.0], method="LSODA", rtol=1e-10, atol=1e-15)
assert ramp.success
ramp_end = G * (ramp_rate * RAMP_TIME - ramp.y[0, -1])
ramp_plateau = (ramp_rate / B)**(1 / N)
assert abs(ramp_end / ramp_plateau - 1) < 0.01
ramp_hour = hold(norton_rate, [HOUR], start=ramp_end)[0]
assert abs(ramp_hour / base - 1) < 0.01

# Compliant assembly: solve joint elasticity and end displacement together.
HEIGHT = 400.0             # um
DIAMETER = 500.0           # um
STIFFNESS = 2.0            # N/um per joint
force_per_stress = np.pi * DIAMETER**2 / 4 * 1e-6  # N/MPa
end_displacement = TAU0 * (HEIGHT / G + force_per_stress / STIFFNESS)
matrix = np.array([[1.0, -G], [force_per_stress / STIFFNESS, HEIGHT]])


def assembly_stress(creep):
    return np.linalg.solve(matrix, [-G * creep, end_displacement])[0]


compliance_ratio = G * force_per_stress / (STIFFNESS * HEIGHT)
effective_modulus = G / (1 + compliance_ratio)
assembly_times = np.array([10.0, HOUR])
assembly = hold(norton_rate, assembly_times, stress_of=assembly_stress)
assert np.allclose(assembly, norton_stress(assembly_times, modulus=effective_modulus),
                   rtol=1e-5, atol=0)

# Hotter joint, doubled modulus, and uncertain creep coefficient.
ACTIVATION = 60000.0       # J/mol
HOTTER = 10.0              # K
thermal_factor = np.exp(ACTIVATION / gas_constant
                        * (1 / TEMPERATURE - 1 / (TEMPERATURE + HOTTER)))
hot = hold(lambda tau, c: thermal_factor * B * tau**N, [HOUR])[0]
stiff = hold(norton_rate, [HOUR], modulus=2 * G)[0]
fast = hold(lambda tau, c: 10 * B * tau**N, [HOUR])[0]
slow = hold(lambda tau, c: 0.1 * B * tau**N, [HOUR])[0]
for value, factor in ((hot, thermal_factor), (stiff, 2), (fast, 10), (slow, 0.1)):
    assert abs(value / base / factor**(-1 / (N - 1)) - 1) < 0.002


def change(value):
    return f"{value:.3f} MPa ({100 * (value / base - 1):+.2f} %)"


print(f"Inputs: G = {G/1000:.0f} GPa, n = {N}, T = {TEMPERATURE:.0f} K")
print(f"T / rough melting temperature ({MELTING:.0f} K) = {TEMPERATURE/MELTING:.2f}")
print(f"Creep rate at {TAU_REF:.0f} MPa = {RATE_REF:.1e} 1/s")
print(f"B = {B:.3e} MPa^-{N}/s; starting stress = {TAU0:.0f} MPa")
print(f"Fixed total shear strain = {TAU0/G:.4e}")
print(f"Initial creep rate = {RATE0:.3e} 1/s; t_c = {TC:.3f} s")
print("Pure Norton stress history:")
for time in (1, 10, 60, 600, 3600, 36000):
    print(f"  t = {time:5d} s: {float(norton_stress(time)):.3f} MPa")
print(f"Linear creep, same initial rate, 10 s: {TAU0*np.exp(-10/TC):.3f} MPa")
print("Successive halving times: " + ", ".join(f"{x:.2f}" for x in halving_times) + " s")
print(f"Ratio of successive halving times = {halving_times[1]/halving_times[0]:.2f}")
print(f"Linear-creep halving time = {TC*np.log(2):.3f} s")
print(f"Numerical tail slopes: n=3: {slopes[3]:.5f}; n=6: {slopes[6]:.5f}")
print(f"n=0.5, same initial rate: zero stress at {finite_time:.3f} s")
for start, early, late in zip(starts, early_values, late_values):
    print(f"Start {start:.0f} MPa: 1 s {early:.3f}, 1 h {late:.4f} MPa")
print(f"Tail formula at 1 h = {tail_hour:.4f} MPa")
print("Diffusional creep (rough scaling estimate):")
print(f"  factor K = {GEOMETRY:.0f}; atomic volume = {ATOM_VOLUME:.1e} m^3")
print(f"  delta*D = {BOUNDARY_DIFFUSION:.1e} m^3/s; grain = {GRAIN*1e6:.0f} um")
print(f"  C = {C:.3e} 1/(MPa s); 1/(G C) = {linear_time/HOUR:.2f} h")
print(f"  crossover: {cross_stress:.3f} MPa, {cross_time/HOUR:.2f} h")
print(f"  final exponential amplitude = {tail_amplitude:.3f} MPa")
for hours in (1, 10, 100):
    pure = float(norton_stress(hours * HOUR))
    both = float(mixed_stress(hours * HOUR))
    print(f"  {hours:3d} h: Norton {pure:.3f}, with linear {both:.3f} MPa")
print("Other neglected effects, stress after 1 h (change from Norton):")
print(f"  sinh law, alpha = {ALPHA:.2f} 1/MPa: {change(breakdown)}")
print(f"  sinh / Norton initial creep rate = {breakdown_factor:.3f}")
print(f"  primary creep, extra {PRIMARY_EXTRA:.0f}x, strain {PRIMARY_STRAIN:.2f}:"
      f" {change(primary)}")
print(f"  {RAMP_TIME:.0f} s ramp: stress at its end = {ramp_end:.3f} MPa")
print(f"  1 h after ramp: {change(ramp_hour)}")
print(f"  joint h = {HEIGHT:.0f} um, diameter = {DIAMETER:.0f} um")
print(f"  assembly k = {STIFFNESS:.1f} N/um: s = {compliance_ratio:.3f},"
      f" G_eff = {effective_modulus/1000:.3f} GPa")
print(f"  compliant assembly: {change(assembly[-1])}")
print(f"  Q = {ACTIVATION/1000:.0f} kJ/mol, +{HOTTER:.0f} K:"
      f" creep x{thermal_factor:.3f}")
print(f"  hotter joint: {change(hot)}")
print(f"  modulus doubled: {change(stiff)}")
print(f"  B times 10: {change(fast)}")
print(f"  B divided by 10: {change(slow)}")
print("PASS")
```

Printed output:

```
Inputs: G = 15 GPa, n = 6, T = 373 K
T / rough melting temperature (490 K) = 0.76
Creep rate at 10 MPa = 1.0e-05 1/s
B = 1.000e-11 MPa^-6/s; starting stress = 20 MPa
Fixed total shear strain = 1.3333e-03
Initial creep rate = 6.400e-04 1/s; t_c = 2.083 s
Pure Norton stress history:
  t =     1 s: 15.658 MPa
  t =    10 s: 10.506 MPa
  t =    60 s: 7.392 MPa
  t =   600 s: 4.670 MPa
  t =  3600 s: 3.264 MPa
  t = 36000 s: 2.059 MPa
Linear creep, same initial rate, 10 s: 0.165 MPa
Successive halving times: 12.92, 413.33, 13226.67 s
Ratio of successive halving times = 32.00
Linear-creep halving time = 1.444 s
Numerical tail slopes: n=3: -0.49999; n=6: -0.20000
n=0.5, same initial rate: zero stress at 4.167 s
Start 10 MPa: 1 s 9.856, 1 h 3.2614 MPa
Start 20 MPa: 1 s 15.658, 1 h 3.2638 MPa
Start 40 MPa: 1 s 16.744, 1 h 3.2638 MPa
Tail formula at 1 h = 3.2638 MPa
Diffusional creep (rough scaling estimate):
  factor K = 100; atomic volume = 2.7e-29 m^3
  delta*D = 1.0e-19 m^3/s; grain = 500 um
  C = 4.194e-10 1/(MPa s); 1/(G C) = 44.15 h
  crossover: 2.111 MPa, 8.83 h
  final exponential amplitude = 2.111 MPa
    1 h: Norton 3.264, with linear 3.227 MPa
   10 h: Norton 2.059, with linear 1.819 MPa
  100 h: Norton 1.299, with linear 0.219 MPa
Other neglected effects, stress after 1 h (change from Norton):
  sinh law, alpha = 0.04 1/MPa: 3.246 MPa (-0.55 %)
  sinh / Norton initial creep rate = 1.872
  primary creep, extra 3x, strain 0.01: 2.515 MPa (-22.94 %)
  300 s ramp: stress at its end = 8.735 MPa
  1 h after ramp: 3.259 MPa (-0.14 %)
  joint h = 400 um, diameter = 500 um
  assembly k = 2.0 N/um: s = 3.682, G_eff = 3.204 GPa
  compliant assembly: 4.444 MPa (+36.16 %)
  Q = 60 kJ/mol, +10 K: creep x1.657
  hotter joint: 2.950 MPa (-9.61 %)
  modulus doubled: 2.841 MPa (-12.94 %)
  B times 10: 2.059 MPa (-36.90 %)
  B divided by 10: 5.172 MPa (+58.46 %)
PASS
```
